# Purging unbound precursor from a polymer film open on one face: a numerical check

```python
"""Purge of unbound precursor from a polymer film open on one face.

Result under test: a uniformly loaded film of thickness L and constant
diffusivity D, sealed at x = L and held at zero concentration at x = 0,
has lost 99 percent of its mobile precursor at
    t99 = (4/pi^2) ln(800/pi^2) L^2/D, about 1.78 L^2/D.
u is concentration / initial concentration; lengths in nm, times in s.
The formula is tested against a finite-volume simulation that uses only
local conservation and the diffusion law.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def simulate(length, diffusivity, left=0.01, surface=lambda t: 0.0,
             dry_ratio=1.0, transfer=np.inf, k_on=0.0, k_off=0.0,
             k_loss=0.0, back_open=False, cells=200):
    """Return the time at which the mean of u equals left, and u at the back.

    dry_ratio: D of the emptied film / D of the loaded film (linear in u)
    transfer: surface removal coefficient, nm/s
    k_on, k_off: reversible binding rates; k_loss: irreversible binding
    """
    width = length / cells

    def potential(u):  # integral of D(u) du
        return diffusivity * (dry_ratio * u + (1 - dry_ratio) * u * u / 2)

    def rate(t, y):
        free, bound = y[::2], y[1::2]
        p = potential(free)
        flow = np.zeros(cells + 1)  # positive toward the open face
        flow[0] = ((p[0] - potential(surface(t)))
                   / (width / 2 + diffusivity / transfer))
        flow[1:-1] = np.diff(p) / width
        if back_open:
            flow[-1] = -p[-1] / (width / 2)
        exchange = k_on * free - k_off * bound
        dy = np.empty_like(y)
        dy[::2] = np.diff(flow) / width - exchange - k_loss * free
        dy[1::2] = exchange
        return dy

    def reached(t, y):
        return np.mean(y[::2]) - left
    reached.terminal = True

    start = np.zeros(2 * cells)
    start[::2] = 1.0
    if k_off > 0:
        start[1::2] = k_on / k_off
    run = solve_ivp(rate, (0, 20 * length**2 / diffusivity), start,
                    method="LSODA", events=reached, rtol=1e-8, atol=1e-11,
                    lband=2, uband=2)
    assert run.status == 1, "target fraction was not reached"
    return run.t_events[0][0], run.y[-2, -1]


def close(a, b, tolerance):
    return abs(a / b - 1) < tolerance


# Mode projection and orthogonality, by quadrature
q = (np.arange(400) + 0.5) * np.pi
for n in range(4):
    overlap = quad(lambda s: np.sin(q[n] * s), 0, 1)[0]
    assert close(2 * overlap**2, 2 / q[n]**2, 1e-10)
    for m in range(4):
        product = quad(lambda s: np.sin(q[n] * s) * np.sin(q[m] * s), 0, 1)[0]
        assert abs(product - (0.5 if n == m else 0.0)) < 1e-10


def fraction_left(tau):
    return np.sum(2 / q**2 * np.exp(-q**2 * tau))


tau99 = 4 / np.pi**2 * np.log(800 / np.pi**2)
tail = np.sum(2 / q[1:]**2 * np.exp(-q[1:]**2 * tau99))
tail_bound = (1 - 8 / np.pi**2) * np.exp(-9 * np.pi**2 * tau99 / 4)
assert 0 < tail <= tail_bound < 1e-15
assert abs(tau99 - 1.78) < 0.005

# Example inputs: rough regime of trimethylaluminium in PMMA
L = 200.0                       # nm
D_cm = 1e-11                    # cm2/s
D = D_cm * 1e14                 # nm2/s
unit_time = L**2 / D
t99 = tau99 * unit_time
slow_rate = np.pi**2 / 4 / unit_time

# Main result and its scaling, against simulation
sim99, sim_back = simulate(L, D)
assert close(sim99, t99, 1e-4)
other, _ = simulate(350.0, 270.0)
assert close(other, tau99 * 350.0**2 / 270.0, 1e-4)
back99 = np.pi / 2 * 0.01
assert close(sim_back, back99, 1e-3)
both_open, _ = simulate(L, D, back_open=True)
assert close(both_open, t99 / 4, 3e-4)

print(f"Film thickness L: {L:.0f} nm")
print(f"Diffusivity D: {D_cm:.1e} cm2/s")
print(f"Diffusivity D, converted: {D:.0f} nm2/s")
print(f"L^2/D: {unit_time:.2f} s")
print(f"First-mode weight 8/pi^2: {8 / np.pi**2:.4f}")
print(f"Logarithm ln(800/pi^2): {np.log(800 / np.pi**2):.4f}")
print(f"t99 D/L^2, formula: {tau99:.4f}")
print(f"t99 D/L^2, simulation: {sim99 / unit_time:.4f}")
print(f"Bound on higher modes at t99: {tail_bound:.1e}")
print(f"Slowest decay rate: {slow_rate:.4f} 1/s")
for left in (0.5, 0.1, 0.01, 0.001):
    tau = brentq(lambda z: fraction_left(z) - left, 1e-3, 10)
    simulated, _ = simulate(L, D, left=left)
    assert close(simulated, tau * unit_time, 3e-4)
    print(f"Removed {100 * (1 - left):.1f} percent: "
          f"t D/L^2 = {tau:.4f}, t = {tau * unit_time:.2f} s")
print(f"Cost per further factor ten: {4 / np.pi**2 * np.log(10):.4f} L^2/D")
print(f"t99 in minutes: {t99 / 60:.2f} min")
print(f"Sealed-face u at t99: {100 * back99:.2f} percent")
print(f"t99 with both faces open, simulation: {both_open:.2f} s")

# Diffusivity falling as the film empties
dry_ratio = 1 / 3
t_dry, _ = simulate(L, D, dry_ratio=dry_ratio)
t_coarse, _ = simulate(L, D, dry_ratio=dry_ratio, cells=100)
assert close(t_dry, t_coarse, 1e-3)
assert t99 < t_dry < t99 / dry_ratio
print(f"D emptied / D loaded, assumed: {dry_ratio:.3f}")
print(f"t99 with falling D: {t_dry:.1f} s, ratio {t_dry / t99:.2f}")

# Reversible adducts in fast exchange with free precursor
k_on, k_off = 1.0, 1.0          # 1/s
bound_ratio = k_on / k_off
t_adduct, _ = simulate(L, D, k_on=k_on, k_off=k_off)
fast_limit = (1 + bound_ratio) * t99
assert close(t_adduct, fast_limit, 0.03)  # finite exchange rate
print(f"Adduct binding and release rates: {k_on:.1f}, {k_off:.1f} 1/s")
print(f"t99 with adducts, simulation: {t_adduct:.1f} s")
print(f"t99 with adducts, fast-exchange limit: {fast_limit:.1f} s")

# Irreversible binding during the purge
k_loss = 1e-3                   # 1/s
t_loss = np.log(800 / np.pi**2) / (slow_rate + k_loss)
assert close(simulate(L, D, k_loss=k_loss)[0], t_loss, 1e-4)
print(f"Irreversible binding rate: {k_loss:.1e} 1/s")
print(f"t99 with irreversible binding: {t_loss:.2f} s")

# Residual precursor in the purge gas
floor = 1e-3
t_floor = np.log(8 * (1 - floor) / np.pi**2 / (0.01 - floor)) / slow_rate
assert close(simulate(L, D, surface=lambda t: floor)[0], t_floor, 1e-4)
print(f"Residual surface u: {100 * floor:.2f} percent")
print(f"t99 with residual precursor: {t_floor:.2f} s")

# Chamber clearing and limited purge flow, well-mixed chamber
temperature, pressure = 363.15, 1.0          # K, Torr
sccm, volume, area = 100.0, 1000.0, np.pi * 5.0**2  # cm3/min, cm3, cm2
loading = 1e21                               # cm-3, unbound precursor
torr = constants.torr
flow = (sccm / 60 * constants.atm / (pressure * torr)
        * temperature / constants.zero_Celsius)      # cm3/s
clearing = volume / flow
t_clear = t99 - np.log(1 - slow_rate * clearing) / slow_rate
sim_clear, _ = simulate(L, D, surface=lambda t: np.exp(-t / clearing))
assert close(sim_clear, t_clear, 2e-4)
gas_density = pressure * torr / (constants.k * temperature) * 1e-6
partition = loading / gas_density
transfer = flow / area / partition * 1e7     # nm/s


def limited_removal(biot):
    """Slowest mode cos(beta (1 - s)) when the surface flux is h c.

    biot = h L / D; returns beta, the mode's share of the initial load,
    and the 99 percent purge time in units of L^2/D.
    """
    beta = brentq(lambda b: b * np.sin(b) - biot * np.cos(b),
                  1e-9, np.pi / 2)
    mean = np.sin(beta) / beta
    norm = 0.5 + np.sin(2 * beta) / (4 * beta)
    weight = mean**2 / norm
    return beta, weight, np.log(weight / 0.01) / beta**2


biot_example = transfer * L / D
for biot in (biot_example, 50.0, 5.0):
    predicted = limited_removal(biot)[2] * unit_time
    simulated, _ = simulate(L, D, transfer=biot * D / L)
    assert close(simulated, predicted, 1e-4)
beta_flow, weight_flow, tau_flow = limited_removal(biot_example)
t_flow = tau_flow * unit_time
print(f"Temperature: {temperature:.2f} K; pressure: {pressure:.1f} Torr")
print(f"Purge flow: {sccm:.0f} sccm, or {flow:.0f} cm3/s in the chamber")
print(f"Chamber volume: {volume:.0f} cm3; film area: {area:.1f} cm2")
print(f"Chamber clearing time: {clearing:.2f} s")
print(f"t99 with chamber clearing: {t_clear:.2f} s")
print(f"Unbound loading: {loading:.1e} cm-3")
print(f"Gas density at dose pressure: {gas_density:.2e} cm-3")
print(f"Film/gas concentration ratio: {partition:.2e}")
print(f"Surface removal coefficient h: {transfer:.0f} nm/s")
print(f"Ratio hL/D: {biot_example:.0f}")
print(f"Slowest mode with limited flow: beta = {beta_flow:.5f}, "
      f"weight = {weight_flow:.5f}")
print(f"t99 with limited purge flow: {t_flow:.2f} s")

# Swelling, temperature error and incomplete loading
swelling = 0.10
activation, cooler = 0.6, 5.0                # eV, K
k_ev = constants.k / constants.e
slowdown = np.exp(activation / k_ev
                  * (1 / (temperature - cooler) - 1 / temperature))
soak = 300.0                                 # s
deficit = 4 / np.pi * np.exp(-slow_rate * soak)
print(f"Swelling of thickness: {100 * swelling:.0f} percent")
print(f"t99 at swollen thickness: {t99 * (1 + swelling)**2:.1f} s")
print(f"Activation energy of D: {activation:.1f} eV")
print(f"t99 if {cooler:.0f} K colder: {t99 * slowdown:.1f} s, "
      f"ratio {slowdown:.2f}")
print(f"Soak before purge: {soak:.0f} s")
print(f"Loading deficit at sealed face after soak: {deficit:.1e}")
print("PASS")
```

Output:

```
Film thickness L: 200 nm
Diffusivity D: 1.0e-11 cm2/s
Diffusivity D, converted: 1000 nm2/s
L^2/D: 40.00 s
First-mode weight 8/pi^2: 0.8106
Logarithm ln(800/pi^2): 4.3952
t99 D/L^2, formula: 1.7813
t99 D/L^2, simulation: 1.7813
Bound on higher modes at t99: 1.3e-18
Slowest decay rate: 0.0617 1/s
Removed 50.0 percent: t D/L^2 = 0.1967, t = 7.87 s
Removed 90.0 percent: t D/L^2 = 0.8481, t = 33.92 s
Removed 99.0 percent: t D/L^2 = 1.7813, t = 71.25 s
Removed 99.9 percent: t D/L^2 = 2.7145, t = 108.58 s
Cost per further factor ten: 0.9332 L^2/D
t99 in minutes: 1.19 min
Sealed-face u at t99: 1.57 percent
t99 with both faces open, simulation: 17.81 s
D emptied / D loaded, assumed: 0.333
t99 with falling D: 179.4 s, ratio 2.52
Adduct binding and release rates: 1.0, 1.0 1/s
t99 with adducts, simulation: 144.2 s
t99 with adducts, fast-exchange limit: 142.5 s
Irreversible binding rate: 1.0e-03 1/s
t99 with irreversible binding: 70.11 s
Residual surface u: 0.10 percent
t99 with residual precursor: 72.94 s
Temperature: 363.15 K; pressure: 1.0 Torr
Purge flow: 100 sccm, or 1684 cm3/s in the chamber
Chamber volume: 1000 cm3; film area: 78.5 cm2
Chamber clearing time: 0.59 s
t99 with chamber clearing: 71.86 s
Unbound loading: 1.0e+21 cm-3
Gas density at dose pressure: 2.66e+16 cm-3
Film/gas concentration ratio: 3.76e+04
Surface removal coefficient h: 5702 nm/s
Ratio hL/D: 1140
Slowest mode with limited flow: beta = 1.56942, weight = 0.81128
t99 with limited purge flow: 71.39 s
Swelling of thickness: 10 percent
t99 at swollen thickness: 86.2 s
Activation energy of D: 0.6 eV
t99 if 5 K colder: 93.1 s, ratio 1.31
Soak before purge: 300 s
Loading deficit at sealed face after soak: 1.2e-08
PASS
```
